# Threshold of a Double-Gated Vertical GaN Fin, part 2

An n-type fin of width \(W\), uniformly doped with \(N\) donors per volume, lies between two identical gates. The problem is how its threshold voltage depends on \(W\). The coordinate \(x\) runs across the fin, with the centre at \(x=0\) and the oxide interfaces at \(x=\pm W/2\); current flows along \(y\). The gate voltage \(V_G\) is counted from the source, the drain voltage is small, and holes are left out. Here \(q>0\) is the elementary charge, \(m\) the effective mass, \(\varepsilon_s\) the permittivity across the fin, and \(t\) and \(\varepsilon_{ox}\) the oxide thickness and permittivity, with \(C=\varepsilon_{ox}/t\) per area. The electron density \(n\) and potential \(\phi\) obey

\[
n(x)=N e^{\phi(x)/\vartheta},\qquad \vartheta=\frac{kT}{q},
\]

\[
\phi''=-\frac{qN}{\varepsilon_s}\left(1-e^{\phi/\vartheta}\right),\qquad \phi'(0)=0 .
\]

With \(\phi_s=\phi(W/2)\) and fixed charge \(Q_f\) per interface area, the condition at the oxide is

\[
\varepsilon_s\phi'(W/2)=C\,(V_G-V_{FB}-\phi_s),
\qquad V_{FB}=V_{FB}^0-\frac{Q_f}{C}.
\]

\[
V_{FB}^{0}=\frac{\Phi_M-\chi}{q}-\vartheta\ln\frac{N_c}{N}.
\]

Here \(\Phi_M\) is the gate work function, \(\chi\) the electron affinity and \(N_c=2(mkT/2\pi\hbar^2)^{3/2}\). In the depleted regime, with centre potential \(\phi_c\),

\[
\phi(x)=\phi_c-\frac{qN}{2\varepsilon_s}x^2,
\]

and \(\phi_c\) follows \(V_G\) with unit slope. Threshold is where this line, extrapolated, reaches \(\phi_c=0\):

\[
\boxed{V_T=V_{FB}-aW^2-bW,\qquad
a=\frac{qN}{8\varepsilon_s},\qquad b=\frac{qN}{2C}.}
\]

Between \(V_T\) and \(V_{FB}\) the channel lies in the body of the fin. A constant width error changes the fitted linear coefficient but not the quadratic one.

The example has \(W=200\) nm, \(N=2\times10^{16}\ \mathrm{cm^{-3}}\), \(t=15\) nm, relative permittivities 9.5 across the fin and 9.0 in the oxide, \(\Phi_M=5.1\) eV, \(\chi=4.1\) eV, \(m=0.2\) electron masses, \(Q_f=0\) and a temperature of 300 K. Its coefficients are \(a=4.762\ \mathrm{V/\mu m^2}\) and \(b=0.3016\ \mathrm{V/\mu m}\), and \(V_T>0\) requires \(W<399\) nm. The series of five widths is 100, 150, 200, 300 and 400 nm.

## Charge near threshold and the limits of the model

The fin has width \(W\), donor density \(N\) and permittivity \(\varepsilon_s\), and each gate has oxide capacitance \(C=\varepsilon_{ox}/t\) per area. The potential \(\phi\) vanishes where the electron density is \(N\), \(\phi_c\) and \(\phi_s\) are its values at the centre and the surface, and \(\vartheta=kT/q\). The first half gave \(V_T=V_{FB}-aW^2-bW\), with \(a=qN/(8\varepsilon_s)\) and \(b=qN/(2C)\), and in the depleted regime \(\phi_c=V_G-V_T\). In the example \(W=200\) nm, \(N=2\times10^{16}\ \mathrm{cm^{-3}}\), \(V_{FB}=0.878\) V, \(aW^2=0.1905\) V, \(bW=0.0603\) V and \(V_T=0.627\) V.

A positive threshold does not by itself ensure a small leakage current. The electrons that remain below threshold are found by inserting the parabola into the Boltzmann factor. With the Debye length \(L_D=\sqrt{\varepsilon_s\vartheta/(qN)}\), the exponent is \(\phi/\vartheta=\phi_c/\vartheta-x^2/(2L_D^2)\). The number of electrons per sidewall area is

\[
n_s=N e^{\phi_c/\vartheta}\int_{-W/2}^{W/2}e^{-x^2/(2L_D^2)}dx .
\]

The substitution \(x=\sqrt2\,L_Ds\) turns the integral into \(\sqrt{2\pi}\,L_D\) times an error function, so

\[
n_s=\sqrt{2\pi}\,N L_D\,
\mathrm{erf}\!\left(\frac{W}{2\sqrt2\,L_D}\right)e^{(V_G-V_T)/\vartheta}.
\]

Here \(L_D=26.05\) nm, the error function is close to one, and the prefactor is \(1.306\times10^{11}\ \mathrm{cm^{-2}}\). At \(V_G=0\) the exponent is \(-0.6272/0.02585=-24.26\), which gives \(n_s=3.8\ \mathrm{cm^{-2}}\). This is a thermal mean, \(9.5\times10^{-12}\) of the neutral value \(NW=4\times10^{11}\ \mathrm{cm^{-2}}\). At 425 K, with work function, affinity, mass and permittivities held fixed, the threshold falls only to 0.557 V, but the fraction rises to \(9.6\times10^{-8}\), about ten thousand times more. The numerical solutions confirm the formula at both temperatures to within one part in a thousand. A normally-off specification thus needs a margin set by temperature and allowed leakage, beyond the sign of \(V_T\).

At \(V_G=V_T\) the formula for \(n_s\) is only an extrapolation. The full solution has \(3.90\times10^{10}\ \mathrm{cm^{-2}}\) there, 30% of the extrapolated value, and a centre potential of \(-34.4\) mV instead of zero. The reason is the charge of the electrons themselves. Integrating Poisson's equation twice without dropping \(n\), and adding the oxide drop, gives

\[
\phi_c=V_G-V_{FB}+\frac qC\int_0^{W/2}(N-n)\,dx
+\frac q{\varepsilon_s}\int_0^{W/2}\left(\frac W2-x\right)(N-n)\,dx .
\]

The weight \(W/2-x\) appears because charge at \(x\) contributes to the field from \(x\) to the surface. The donor parts are \(bW\) and \(aW^2\), so at \(V_G=V_T\) they cancel \(V_G-V_{FB}\) and leave

\[
\phi_c=-\frac{qn_s}{2C}-\frac q{\varepsilon_s}\int_0^{W/2}\left(\frac W2-x\right)n\,dx<0 .
\]

With \(C=0.5313\ \mathrm{\mu F/cm^2}\) the first term is \(-5.9\) mV, which leaves \(-28.5\) mV for the second.

Threshold can also be approached from above, where a neutral core remains between two depleted layers. Multiply Poisson's equation by \(\phi'\) and integrate from the core, where \(\phi=\phi'=0\):

\[
\frac12\phi'^2=\frac{qN}{\varepsilon_s}\left(-\phi-\vartheta+\vartheta e^{\phi/\vartheta}\right).
\]

At a depleted surface the exponential is negligible. Define \(w\) by writing the net charge per gate as \(qNw=-\varepsilon_s\phi'(W/2)\). The equation becomes \(-\phi_s=\vartheta+qNw^2/(2\varepsilon_s)\), and the boundary condition at the oxide gives

\[
V_{FB}-V_G=\vartheta+\frac{qNw^2}{2\varepsilon_s}+\frac{qNw}{C},
\qquad n_s=N(W-2w).
\]

The term \(\vartheta\) comes from the gradual edge of the depletion layer. In a 600 nm fin at 0.5 V below flat band, the density from these formulas agrees with the numerical one to better than 0.001%; without \(\vartheta\) the error is 2.7% of the numerical density. Extrapolated to \(w=W/2\), where \(n_s\) vanishes, this relation gives \(V_G=V_T-\vartheta\). The two natural definitions of threshold therefore differ by 26 mV at 300 K. For the same reason the body channel loses its separate meaning when \(aW^2+bW\) is no larger than \(\vartheta\), as in very narrow or lightly doped fins.

Interface traps change the width laws. Suppose their density \(D\) per energy and area is constant, they are neutral at flat band, and their occupation follows the gate voltage in equilibrium. When the surface potential falls, traps lose electrons, and each interface gains the charge \(-C_{it}\phi_s\), with \(C_{it}=q^2D\). It enters the boundary condition in the same way as fixed charge:

\[
-\frac{qNW}{2}=C(V_G-V_{FB}-\phi_s)-C_{it}\phi_s .
\]

Solving for \(V_G\) with \(\phi_s=\phi_c-aW^2\) gives

\[
V_G=V_{FB}+\left(1+\frac{C_{it}}C\right)(\phi_c-aW^2)-bW .
\]

The traps multiply the quadratic term and leave the linear term alone, since the latter images the donors only. For \(10^{12}\ \mathrm{eV^{-1}cm^{-2}}\) the factor is 1.30, and the threshold moves by \(-0.30\times0.1905=-0.057\) V. A doping inferred from the quadratic coefficient would be 30% too high. The slope \(d\phi_c/dV_G\) falls by the same factor, so the gate swing per decade of electron density, \(\vartheta\ln10\) without traps, rises from 59.5 to 77.5 mV. This swing can reveal the error. Numerical solutions with these traps at the five widths of the first half reproduce the factor in the quadratic coefficient, and the unchanged linear one, to within one part in a thousand. Traps too slow to follow the gate act as fixed charge instead.

The fin also has ends. Let the gated part extend from \(y=0\) at the source to \(y=L\) at the drain side. In the depleted state subtract the long-fin solution from the true potential. The donor charge cancels, and the difference \(u(x,y)\) vanishes on the gates and obeys

\[
\varepsilon_s\frac{\partial^2u}{\partial x^2}+\varepsilon_\parallel\frac{\partial^2u}{\partial y^2}=0
\]

in the fin, where \(\varepsilon_\parallel\) is the permittivity along it. In the oxide both coefficients are \(\varepsilon_{ox}\). A solution \(X(x)e^{\pm\kappa y}\) that is even in \(x\) has \(X=\cos kx\) in the fin, with \(k=\kappa\sqrt{\varepsilon_\parallel/\varepsilon_s}\), and \(X=G\sin\kappa(W/2+t-x)\) in the right-hand oxide, with a constant \(G\). Continuity of the potential and of the normal displacement requires

\[
\cos\frac{kW}2=G\sin\kappa t,\qquad
\varepsilon_sk\sin\frac{kW}2=G\varepsilon_{ox}\kappa\cos\kappa t ,
\]

and division of the second equation by the first gives

\[
\varepsilon_sk\tan\frac{kW}2=\varepsilon_{ox}\kappa\cot\kappa t .
\]

For a relative \(\varepsilon_\parallel\) of 10.4 the smallest root has the decay length \(1/\kappa=77.1\) nm. Far from both ends this slowest mode dominates. Let \(A\) and \(B\) be its centre amplitudes at the source and drain ends. Then

\[
u(0,y)\simeq Ae^{-\kappa y}+Be^{-\kappa(L-y)}\ge2\sqrt{AB}\,e^{-\kappa L/2},
\]

because the sum of two positive numbers is at least twice the root of their product. Equality holds where the two terms are equal. There \(u\) is smallest and the barrier for electrons is highest, so the right-hand side is the amount by which the ends lower the barrier.

The amplitudes follow from the potential \(\Delta(x)\) by which an end differs from the long-fin solution. Each mode satisfies \((\varepsilon X')'=-\kappa^2\varepsilon_yX\), where \(\varepsilon\) and \(\varepsilon_y\) are the local permittivities across and along. Multiply the equation of one mode by another mode, subtract the same with the two exchanged, and integrate from gate to gate. The boundary terms vanish, so modes of different \(\kappa\) are orthogonal with weight \(\varepsilon_y\). Hence, when the opposite end is many decay lengths away,

\[
A=X(0)\,\frac{\int\varepsilon_yX\Delta\,dx}{\int\varepsilon_yX^2dx},
\]

and likewise for \(B\). Take \(L=800\) nm, \(V_G=0\), and end potentials of 0 and 10 V that are uniform across the fin and linear across the oxides. The 10 V at the foot of the gate is an assumption, since it depends on the drift region below. It is a severe one: with the gate at 0 V it implies an oxide field of \((10+0.878)\ \mathrm V/15\ \mathrm{nm}=7.3\) MV/cm at that end, in the range where alumina films can break down. The field in the GaN next to that corner is also excessive: in the two-dimensional solution it exceeds 4 MV/cm at 5 nm from the end and is about 3.6 MV/cm at 10 nm, above the roughly 3.3 MV/cm at which GaN breaks down. The example therefore illustrates the size of the effect and is not a safe operating point. The amplitudes are 0.849 V and 13.46 V, and the lowering is

\[
2\sqrt{0.849\times13.46}\;e^{-800/(2\times77.1)}=0.038\ \mathrm V .
\]

The sum over all modes of the discretized cross-section also gives 0.038 V. This multiplies the electron density at the centre of the fin, at the top of the barrier, by \(e^{37.8/25.85}\approx4.3\) at 300 K. The number integrated across the fin rises by slightly less, a factor of about 4.0, because the mode weakens towards the gates. Halving \(L\) with the amplitudes held fixed would raise the lowering to roughly 0.5 V, comparable with \(V_T\) itself, and the long-fin threshold would lose its value as a guide to the off state.

Confinement is a much smaller effect. The electron's potential energy \(-q\phi\) contains \(q^2Nx^2/(2\varepsilon_s)\), an oscillator with \(\omega^2=q^2N/(\varepsilon_sm)\) and \(\hbar\omega=3.81\) meV. With \(s=\hbar\omega/(2kT)\), its quantum partition function is \(1/(2\sinh s)\) and the classical one is \(1/(2s)\). Their ratio \(s/\sinh s\simeq1-s^2/6\) reduces the density as a threshold increase of \(\vartheta s^2/6\) would, which is 0.023 mV. Diagonalization with hard walls at the fin surfaces gives 0.025 mV.

Statistics of the neutral fin matter little as well. Fermi statistics would shift its level by 0.08 mV. Donors 30 meV deep, a rough value, would be 95% ionized in the neutral fin, which moves its potential by 1.4 mV. In the depleted regime the electrons are dilute and the donors are practically all ionized, so neither correction changes the straight line that is extrapolated to \(V_T\). If the line were extrapolated to the corrected neutral potential instead of \(\phi_c=0\), the threshold would move by only about 1 mV.

At threshold the fields are small. The donors alone would give 0.038 MV/cm at the fin surface and 0.040 MV/cm in the oxide; the electrons present at \(V_G=V_T\) compensate about a tenth of the donor charge and lower both fields by that fraction. At \(V_G=5\) V the surface potential is positive, so the oxide field is below \((5-0.878)\ \mathrm V/15\ \mathrm{nm}=2.75\) MV/cm. For a rough barrier of 2 eV and a tunnelling mass of 0.3 electron masses, the semiclassical exponent at this field is 38.5, a transmission factor of order \(10^{-17}\). This is not an upper bound. The accumulated electrons are degenerate at this voltage; semiclassical Fermi statistics put the Fermi level about 0.37 eV above the band edge at the surface and the oxide field at 2.4 MV/cm. If the 2 eV is counted from the band edge, the exponent for electrons at the Fermi level is about 32, a factor of order \(10^{-14}\). Tunnelling through defects and the field peaks of the blocking state lie outside this estimate.

The example lies in the regime of vertical GaN fin transistors with an alumina gate oxide, whose fins are roughly a few hundred nanometres wide and whose doping is roughly \(10^{16}\ \mathrm{cm^{-3}}\). The permittivities, affinity and mass are rough typical values, and the work function of 5.1 eV is on the high side for a gate metal. With 4.6 eV and all else fixed, \(V_T\) would be 0.13 V. The assumption of an interface without fixed charge also matters. A positive fixed charge of \(10^{12}\) elementary charges per \(\mathrm{cm^2}\) on each side shifts the threshold by \(-0.30\) V, to 0.33 V, and the width limit for \(V_T>0\) falls from 399 to about 318 nm; negative charge acts in the opposite sense. This shift exceeds the 0.057 V found above for traps and the 0.038 V found for the drain at \(L=800\) nm. It leaves both width coefficients unchanged if the charge is the same on all fins, so a series of widths can determine the doping even when the absolute threshold is displaced, provided that the gate is long against the decay length of the widest fin and that traps and width errors are under control. The decay length grows with \(W\), and \(L=800\) nm is not long enough for the whole series used here. With both ends at 0 V the extrapolated threshold of the 400 nm fin lies 0.03 V below the long-fin value, and a fit to the five widths gives \(5.3\ \mathrm{V/\mu m^2}\) and \(0.11\ \mathrm{V/\mu m}\) instead of 4.76 and 0.30. The width limits quoted above are likewise long-fin values.

## Computed results

```
Fin width 200 nm, oxide 15 nm, gate length 800 nm
Donor density 2.0e+16 cm^-3
Relative permittivity: fin across 9.5, along 10.4, oxide 9.0
Gate work function 5.1 eV, GaN affinity 4.1 eV, mass 0.2 m_e
Thermal voltage at 300 K: 25.85 mV
Band density at 300 K: 2.244e+18 cm^-3
Oxide capacitance per gate: 0.5313 uF/cm^2
Debye length: 26.05 nm
Flat-band voltage: 0.8780 V
Quadratic (depletion) term: 0.1905 V
Linear (oxide) term: 0.0603 V
Threshold, formula: 0.6272 V
W (nm), quadratic (V), linear (V), V_T formula, V_T numerical (V)
  100  0.0476  0.0302  0.8002  0.8002
  150  0.1071  0.0452  0.7256  0.7256
  200  0.1905  0.0603  0.6272  0.6272
  300  0.4286  0.0905  0.3589  0.3589
  400  0.7619  0.1206  -0.0046  -0.0046
Fitted quadratic coefficient: -4.7619 V/um^2
Fitted linear coefficient: -0.3016 V/um
Width of equal terms: 63.33 nm
Widest fin with V_T > 0: formula 398.89 nm, numerical 398.89 nm
At V_T: true centre potential -34.44 mV
At V_T: sheet density 3.903e+10 cm^-2, extrapolated 1.306e+11 cm^-2
Mesh halving changes that density by 2.0e-06 (relative)
Neutral-fin sheet density N W: 4.00e+11 cm^-2
Partly depleted 600 nm fin, V_G-V_FB = -0.5 V:
  density error with kT/q 0.000 %, without 2.69 %
300 K: V_FB 0.8780 V, V_T 0.6272 V
  density at V_G=0: 3.800e+00 cm^-2, over N W: 9.50e-12
425 K: V_FB 0.8080 V, V_T 0.5572 V
  density at V_G=0: 3.834e+04 cm^-2, over N W: 9.59e-08
Fixed charge +1e12 cm^-2 per gate shifts V_T: -0.3016 V
Traps 1e12 /(eV cm^2): factor 1.3016, V_T shift -57.4 mV
Swing at 300 K: 59.5 mV/decade, with traps 77.5
Drain decay length: modes 77.13 nm, root 77.13 nm
End amplitudes A, B: 0.849 V, 13.460 V
Barrier lowering, V_G=0, 10 V at gate foot: 37.81 mV, estimate 37.82 mV
Confinement: spacing 3.81 meV, V_T shift 0.0248 mV
Degeneracy shift of neutral level: 0.081 mV
Neutral fin, donors 30 meV deep: ionized 0.9488, level shift 1.36 mV
Fin surface field at threshold: 0.0381 MV/cm
Oxide field at threshold: 0.0402 MV/cm
Oxide field bound at V_G=5 V: 2.75 MV/cm
Tunnelling exponent there (2 eV barrier, 0.3 m_e): 38.5
```
